\section*{Resolution and optimum wavelength in X-ray proximity printing}

\subsection*{Result}

An absorbing mask lies at a distance $g$ above a resist and is exposed with X-rays of wavelength $\lambda$ from an incoherent source of width $s$ at a distance $L$ from the mask. Under premises 1 to 6 below, the width $B$ of a printed edge is
\begin{equation}
B^2=k^2\lambda g+w_1^2\left(\frac{\lambda_1}{\lambda}\right)^{7/2}+\left(\frac{sg}{L}\right)^2 .
\label{eq:total}
\end{equation}
The three terms come from Fresnel diffraction, from photoelectrons and from the penumbra. Here $w_1$ is the photoelectron width at the reference wavelength $\lambda_1$, and $k$ is a pure number fixed by the definition of edge width. For the slope width defined below, $k=\sqrt2$.

At fixed $g$, $s$ and $L$ there is one wavelength of least blur,
\begin{equation}
\lambda_{\mathrm{opt}}=\lambda_1\left(\frac{7w_1^2}{2k^2g\lambda_1}\right)^{2/9}\propto g^{-2/9}.
\label{eq:lopt}
\end{equation}
Let $D$ denote the part of the blur that depends on wavelength, so that $D^2$ is the sum of the first two terms of \eqref{eq:total}. Its least value is
\begin{equation}
D_{\min}=\sqrt{\tfrac97\,k^2g\lambda_{\mathrm{opt}}}
=\left(\tfrac97\right)^{1/2}\left(\tfrac72\right)^{1/9}k^{7/9}w_1^{2/9}\lambda_1^{7/18}\,g^{7/18},
\label{eq:dmin}
\end{equation}
and the least total blur is
\begin{equation}
B_{\min}=\sqrt{D_{\min}^2+(sg/L)^2}.
\label{eq:bmin}
\end{equation}
The power $g^{7/18}$ therefore belongs to $D_{\min}$. It carries over to $B_{\min}$ when $s=0$.

A mask edge at lateral distance $r$ from the source axis prints at $r+rg/L$. This run-out $rg/L$ is a displacement of the edge, and it does not enter $B$.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The radiation is monochromatic and is treated as a scalar wave in the paraxial approximation. Amplitude and obliquity factors are constant over the region that contributes to the edge image.
\item The mask is a thin, opaque half-plane with a straight edge. The resist is thin enough that one value of $g$ applies throughout its depth.
\item Different source points radiate incoherently. The emission is uniform over the width $s$, measured at right angles to the mask edge and centred on the axis.
\item A photoelectron starts with the photon energy $E=hc/\lambda$ and loses energy along its path at the rate $S(E)=CE^{-3/4}$, where $C$ is a constant of the resist. The lateral width of its energy deposition is a fixed multiple of its path length.
\item The deposited energy responds linearly to the incident intensity, and the electron spread is the same at every lateral position.
\item For the combined width, each of the three spreads is replaced by a Gaussian with the same slope width. The ratio $g/L$ is small, and the diffraction width is kept to leading order in it.
\end{enumerate}

Let $J(X)$ be an edge profile, normalised to 1 far inside the exposed region. Its \emph{slope width} is the reciprocal of its slope at the geometric edge,
\begin{equation}
w=\frac{1}{|dJ/dX|_{\mathrm{edge}}}.
\label{eq:slope}
\end{equation}
Resolution means the slope width $B$ of the deposited-energy profile, so a smaller $B$ is a finer resolution.

\subsection*{Proof}

\paragraph{Step 1: one phase for diffraction, penumbra and run-out.}
Let $y$, $\xi$ and $X$ be lateral coordinates in the source, mask and resist planes, all at right angles to the edge. In the paraxial approximation the path from $y$ through $\xi$ to $X$ exceeds $L+g$ by
\[
\frac{(\xi-y)^2}{2L}+\frac{(X-\xi)^2}{2g}
\]
plus a similar expression in the coordinates parallel to the edge. The mask is uniform along the edge, so integration over the parallel mask coordinate gives a factor of constant modulus. Completing the square in $\xi$ gives
\begin{equation}
\frac{(\xi-y)^2}{2L}+\frac{(X-\xi)^2}{2g}
=\frac{L+g}{2Lg}(\xi-\xi_c)^2+\frac{(X-y)^2}{2(L+g)},
\qquad \xi_c=\frac{LX+gy}{L+g}.
\label{eq:square}
\end{equation}
The last term does not contain $\xi$ and drops out of the intensity.

Let the mask be open for $\xi>r$. With the scaled variable $t=(\xi-\xi_c)\sqrt{2(L+g)/(\lambda Lg)}$, the phase $2\pi/\lambda$ times the first term of \eqref{eq:square} becomes $\pi t^2/2$. The relative intensity is then
\begin{equation}
J(v)=\frac12\left|\int_{-v}^{\infty}e^{i\pi t^2/2}\,dt\right|^2,
\qquad
v=\sqrt{\frac{2(L+g)}{\lambda Lg}}\;(\xi_c-r).
\label{eq:fresnel}
\end{equation}
The factor $\tfrac12$ normalises the open field, because the integral over the whole line is $1+i$ and its squared modulus is 2.

The geometric edge is the point $v=0$, where $\xi_c=r$. Solving this condition for $X$ gives
\begin{equation}
X_e(y)=r+\frac{rg}{L}-\frac{yg}{L}.
\label{eq:edge}
\end{equation}
The second term is the run-out. The third term shifts the edge image of each source point and produces the penumbra.

\paragraph{Step 2: the diffraction width.}
Write $F(v)$ for the integral in \eqref{eq:fresnel}. Its derivative is $F'(v)=e^{i\pi v^2/2}$, so
\begin{equation}
\frac{dJ}{dv}=\operatorname{Re}\left[F^*(v)F'(v)\right].
\end{equation}
At the geometric edge the Fresnel integral is $F(0)=(1+i)/2$, and $F'(0)=1$. Hence $J(0)=\tfrac14$ and $dJ/dv=\tfrac12$ there. From \eqref{eq:square} and \eqref{eq:fresnel},
\begin{equation}
\frac{dv}{dX}=\sqrt{\frac{2(L+g)}{\lambda Lg}}\;\frac{L}{L+g}
=\sqrt{\frac{2}{\lambda g(1+g/L)}} .
\label{eq:dvdx}
\end{equation}
The slope width of the diffraction image is therefore
\begin{equation}
W=\sqrt{2\lambda g\left(1+\frac gL\right)} .
\label{eq:wfull}
\end{equation}
Since $\sqrt{1+x}\le1+x/2$ for $x\ge0$, leaving out the bracket changes $W$ by a fraction of at most $g/(2L)$. To leading order in $g/L$,
\begin{equation}
W=k\sqrt{\lambda g},\qquad k=\sqrt2 .
\label{eq:w}
\end{equation}

Another definition of edge width may use two fixed intensity levels, reached at $v_a$ and $v_b>v_a$. By \eqref{eq:dvdx} their separation is $(v_b-v_a)\sqrt{\lambda g/2}$ to the same order, which is again $k\sqrt{\lambda g}$, now with $k=(v_b-v_a)/\sqrt2$. The optimisation below holds for any fixed positive $k$, provided that the same combination rule is adopted.

\paragraph{Step 3: the penumbra.}
By \eqref{eq:fresnel} and \eqref{eq:edge}, $v$ depends on $X$ and $y$ through the difference $X-X_e(y)$. All source points thus give the same profile, displaced by $-yg/L$. Adding their intensities convolves the diffraction profile with the distribution of these displacements. As $y$ runs from $-s/2$ to $s/2$, the displacement covers uniformly an interval of length
\begin{equation}
P=\frac{sg}{L}.
\label{eq:p}
\end{equation}
Applied to a sharp step, this convolution gives a linear ramp from 0 to 1 over the length $P$. Its slope is $1/P$, so $P$ is the slope width of the penumbra.

\paragraph{Step 4: the photoelectron width.}
The path length of an electron that starts with energy $E$ is
\begin{equation}
\int_0^E\frac{dE'}{S(E')}=\frac1C\int_0^E E'^{3/4}\,dE'=\frac{4E^{7/4}}{7C}.
\label{eq:range}
\end{equation}
By premise 4 the width of the energy deposition is proportional to this length. With $E=hc/\lambda$, and with the width $w_1$ at the energy $E_1=hc/\lambda_1$,
\begin{equation}
w_e=w_1\left(\frac{E}{E_1}\right)^{7/4}=w_1\left(\frac{\lambda_1}{\lambda}\right)^{7/4}.
\label{eq:we}
\end{equation}
The constant of proportionality is contained in $w_1$, which is taken as a slope width.

\paragraph{Step 5: addition in quadrature.}
By premise 5 the deposited-energy profile is the convolution of the intensity profile with the electron spread. Together with step 3, this makes the edge a sharp step convolved with three spreads. Under premise 6 each spread is a Gaussian. A step blurred by a normalised Gaussian of standard deviation $\sigma$ has, at its centre, a slope equal to the peak height of that Gaussian, so
\begin{equation}
w=\sqrt{2\pi}\,\sigma .
\end{equation}
The convolution of Gaussians is a Gaussian whose variance is the sum of their variances. Multiplying that sum by $2\pi$ gives
\begin{equation}
B^2=W^2+w_e^2+P^2 .
\end{equation}
Inserting \eqref{eq:w}, \eqref{eq:p} and \eqref{eq:we} yields \eqref{eq:total}. The run-out is absent because it is the same for all source points and moves the whole profile without changing its slope.

\paragraph{Step 6: the optimum wavelength.}
The penumbra does not depend on $\lambda$, so minimising $B$ is the same as minimising $D$. Differentiation gives
\begin{align}
\frac{dD^2}{d\lambda}&=k^2g-\frac72\,\frac{w_1^2\lambda_1^{7/2}}{\lambda^{9/2}},
\label{eq:first}\\
\frac{d^2D^2}{d\lambda^2}&=\frac{63}{4}\,\frac{w_1^2\lambda_1^{7/2}}{\lambda^{11/2}}>0 .
\end{align}
The second derivative is positive for every $\lambda>0$, so $D^2$ is strictly convex and has at most one stationary point, which is then its global minimum. Setting \eqref{eq:first} to zero gives
\begin{equation}
\left(\frac{\lambda_{\mathrm{opt}}}{\lambda_1}\right)^{9/2}=\frac{7w_1^2}{2k^2g\lambda_1},
\end{equation}
which is \eqref{eq:lopt}.

\paragraph{Step 7: the least blur.}
Multiplying the stationarity condition by $\lambda_{\mathrm{opt}}$ shows how the two contributions are balanced:
\begin{equation}
w_e^2=\tfrac27\,W^2\qquad\text{at }\lambda=\lambda_{\mathrm{opt}} .
\label{eq:balance}
\end{equation}
The optimum is thus not the wavelength at which the two widths are equal. It lies where the diffraction width is larger by the factor $\sqrt{7/2}$. Adding the two squares gives $D_{\min}^2=\tfrac97k^2g\lambda_{\mathrm{opt}}$. Substituting \eqref{eq:lopt} leaves the gap in the combination $g\cdot g^{-2/9}=g^{7/9}$, and the square root gives $g^{7/18}$, as stated in \eqref{eq:dmin}. Adding $P^2$ gives \eqref{eq:bmin}. This completes the proof.

\subsection*{Consequences}

\paragraph{A source line away from the optimum.}
Let $u=\lambda/\lambda_{\mathrm{opt}}$. Then $W^2$ is $u$ times, and $w_e^2$ is $u^{-7/2}$ times, its value at the optimum. With \eqref{eq:balance},
\begin{equation}
\frac{D^2(\lambda)}{D_{\min}^2}=\frac{7u+2u^{-7/2}}{9}.
\label{eq:penalty}
\end{equation}
Expansion about $u=1$ gives $1+\tfrac74(u-1)^2$ to second order. The blur $D$ itself thus rises by the fraction $\tfrac78(u-1)^2$ to this order.

\paragraph{The gap matched to a given line.}
Solving \eqref{eq:balance} for the gap shows that a line of wavelength $\lambda$ is the optimum at
\begin{equation}
g_{\mathrm{m}}=\frac{7w_e^2(\lambda)}{2k^2\lambda}.
\label{eq:gm}
\end{equation}
For $g>g_{\mathrm{m}}$ the optimum lies at a shorter wavelength than the line, since $\lambda_{\mathrm{opt}}$ falls with $g$. The matched gap is not a gap of least blur. At fixed wavelength,
\begin{equation}
\frac{\partial B^2}{\partial g}=k^2\lambda+\frac{2s^2g}{L^2}>0,
\end{equation}
so a smaller gap gives a smaller $B$ on either side of $g_{\mathrm{m}}$.

\paragraph{Choice between two lines.}
For two lines with $\lambda_a<\lambda_b$, equating the two values of $D^2$ gives the crossover gap
\begin{equation}
g_{ab}=\frac{w_e^2(\lambda_a)-w_e^2(\lambda_b)}{k^2(\lambda_b-\lambda_a)}.
\end{equation}
The difference $D^2(\lambda_b)-D^2(\lambda_a)$ increases linearly with $g$ and vanishes at $g_{ab}$. The shorter wavelength therefore gives the smaller blur above this gap, and the longer one below it.

\paragraph{Gap scaling with a finite source.}
If the wavelength is re-optimised at every gap while $s$ and $L$ stay fixed, then $D_{\min}^2\propto g^{7/9}$ and $P^2\propto g^2$. The local exponent of the total blur is
\begin{equation}
\frac{d\ln B_{\min}}{d\ln g}=\frac{\tfrac{7}{18}D_{\min}^2+P^2}{D_{\min}^2+P^2}.
\label{eq:local}
\end{equation}
This is a weighted mean of $7/18$ and 1. It approaches $7/18$ as $P/D_{\min}\to0$ and 1 as $P/D_{\min}\to\infty$.

\paragraph{Correction of the run-out.}
To print an edge at $X_0$, the mask edge is placed at $r=X_0L/(L+g)$. By \eqref{eq:edge} with $y=0$, it then prints at $X_0$. If the gap changes to $g+\delta g$ while $L$ is unchanged, the edge moves by
\begin{equation}
\delta X=\frac{r\,\delta g}{L}.
\label{eq:dx}
\end{equation}
Scaling the mask removes the run-out at the design gap, and the gap error leaves the placement error \eqref{eq:dx}.

\subsection*{Numerical illustration: copper L line and PMMA}

The copper L line is taken at the given wavelength $\lambda=$ 1.3 nm, which corresponds to a photon energy of 954 eV. The exposure has a gap of 10 \textmu m, a source width of 3 mm and a source distance of 500 mm. The PMMA resist is represented by a model with an assumed electron slope width $w_1=$ 40 nm at an assumed reference energy $E_1=$ 1000 eV. The reference wavelength is then $\lambda_1=hc/E_1=$ 1.24 nm. The blur values and the optimum that follow are those of this model.

With $k=\sqrt2$, equation \eqref{eq:lopt} gives $\lambda_{\mathrm{opt}}=$ 0.891 nm. The contributions at the copper line and at the optimum are as follows, with all widths in nm.

\begin{center}
\begin{tabular}{lcc}
\hline
Contribution & Copper L line & Optimum \\
\hline
Diffraction, $W$ & 161 & 133 \\
Photoelectrons, $w_e$ & 36.8 & 71.3 \\
Penumbra, $P$ & 60.0 & 60.0 \\
Total, $B$ & 176 & 163 \\
\hline
\end{tabular}
\end{center}

The copper line is longer than the optimum by the factor $u=$ 1.46. By \eqref{eq:penalty} this raises $D$ by the factor 1.09. The penumbra is common to both columns, and the total blur rises by the smaller factor 1.08. The gap matched to the copper line is 1.82 \textmu m by \eqref{eq:gm}, which is smaller than the gap used, in accord with an optimum at shorter wavelength. The local exponent \eqref{eq:local} at the optimum is 0.472, compared with 0.389 for $D_{\min}$ alone.

The bracket left out of \eqref{eq:wfull} changes $W$ by at most 10.0 parts per million. For a mask edge at $r=$ 10 mm the run-out is 200 nm. After the mask has been scaled for the design gap, a gap error of 1 \textmu m displaces that edge by 20.0 nm.